# Transfer length from front and end resistances of a metal contact: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: for a uniform ohmic contact of length d on a thin film,
#   R_front / R_end = cosh(d / L_T),  hence  L_T = d / arccosh(R_front / R_end).
# R_front: film-to-metal voltage at the current-entry edge / current (ohm)
# R_end:   film-to-metal voltage at the far, currentless edge / current (ohm)
# L_T = sqrt(rho_c / sheet): transfer length; rho_c: specific contact resistance;
# sheet: film sheet resistance under the metal. Lengths in um, rho_c in ohm um^2.
import numpy as np
from scipy import sparse, constants as const
from scipy.sparse.linalg import spsolve
from scipy.integrate import solve_bvp
from scipy.optimize import brentq

R_front, R_end, d = 10.0, 2.0, 5.0
width = 100.0


def transfer_length(front, end, length=d):
    return length / np.arccosh(front / end)


def chain(n):
    """Kirchhoff matrix of n nodes joined in a row by unit conductances."""
    diff = np.diff(np.eye(n), axis=0)
    return sparse.csr_matrix(diff.T @ diff)


def edge_resistances(gx, gy, sink, n_lead):
    """Resistor network; unit current enters column 0 and leaves via sinks."""
    nx, ny = sink.shape
    matrix = (gx * sparse.kron(chain(nx), sparse.identity(ny))
              + gy * sparse.kron(sparse.identity(nx), chain(ny))
              + sparse.diags(sink.ravel()))
    source = np.zeros((nx, ny))
    source[0, :] = 1.0 / ny
    volts = spsolve(matrix.tocsc(), source.ravel()).reshape(nx, ny)
    mean = volts.mean(axis=1)
    # remove the half cell of lead between the last lead node and the edge
    return mean[n_lead - 1] - 0.5 / (gx * ny), mean[-1]


def ladder(sheet, rho_c, w, length, n=400):
    h = length / n
    sink = np.zeros((n + 10, 1))
    sink[5:-5, 0] = h * w / rho_c
    return edge_resistances(w / (sheet * h), 0.0, sink, 5)


# --- edge formulas against the ladder, for contacts short and long
worst = 0.0
for sheet, LT, w, length in [(450, 2.2, 100, 5), (80, 6.0, 20, 5),
                             (1000, 1.5, 50, 6), (200, 3.0, 10, 2)]:
    front, end = ladder(sheet, sheet * LT**2, w, length)
    z = sheet * LT / w
    errors = [front / (z / np.tanh(length / LT)) - 1,
              end / (z / np.sinh(length / LT)) - 1,
              transfer_length(front, end, length) / LT - 1]
    worst = max(worst, np.max(np.abs(errors)))
assert worst < 1e-4  # ladder step error is of order (step / L_T)^2


# --- the posed numbers: root search on the ladder ratio, no arccosh used
def ratio_gap(LT):
    front, end = ladder(300.0, 300.0 * LT**2, 40.0, d)
    return front / end - R_front / R_end


LT = transfer_length(R_front, R_end)
LT_ladder = brentq(ratio_gap, 1.0, 5.0, xtol=1e-9)
assert abs(LT_ladder / LT - 1) < 1e-4
LT_long = d / np.log(2 * R_front / R_end)

# --- remaining contact parameters
Z = np.sqrt(R_front**2 - R_end**2)
sheet = Z * width / LT
rho_c = Z * width * LT
front, end = ladder(sheet, rho_c, width, d)
assert abs(front / R_front - 1) < 1e-4 and abs(end / R_end - 1) < 1e-4


# --- continuous contact, with optional metal resistance and nonlinearity
def contact(metal_sheet=0.0, current=0.0, v_scale=1.0):
    """Voltages per unit current; current is drawn from the metal at x = d."""
    def slopes(x, y):
        film, metal, i = y
        drop = film - metal
        if current > 0:
            drop = v_scale / current * np.sinh(drop * current / v_scale)
        return np.vstack([-sheet * i / width,
                          -metal_sheet * (1 - i) / width,
                          -drop * width / rho_c])

    def edges(a, b):
        return np.array([a[2] - 1, b[2], b[1]])

    x = np.linspace(0, d, 101)
    sol = solve_bvp(slopes, edges, np.zeros((3, x.size)), tol=1e-8,
                    max_nodes=20000)
    assert sol.success
    return sol.sol


ideal = contact()
assert abs(ideal(0)[0] - R_front) < 1e-5 and abs(ideal(d)[0] - R_end) < 1e-5
v_frac = np.cosh((d - LT) / LT) / np.cosh(d / LT)
i_frac = np.sinh((d - LT) / LT) / np.sinh(d / LT)
assert abs(ideal(LT)[0] / ideal(0)[0] - v_frac) < 1e-6
assert abs(ideal(LT)[2] - i_frac) < 1e-6


def shift_percent(front, end):
    return 100 * (transfer_length(front, end) / LT - 1)


metal_sheet = 0.1
sol = contact(metal_sheet=metal_sheet)
metal_shift = shift_percent(sol(0)[0], sol(d)[0])
assert abs(metal_shift) < 1.0
T = 300.0
kT_V = const.k * T / const.e
nonlinear = {}
for amps in (1e-4, 1e-3):
    sol = contact(current=amps, v_scale=kT_V)
    nonlinear[amps] = shift_percent(sol(0)[0], sol(d)[0])
assert abs(nonlinear[1e-4]) < abs(nonlinear[1e-3])

# --- uncovered film strips beside the contact (half the width, by symmetry)
strip, lead = 1.0, 30.0


def strip_case(h):
    n_lead, n_d = round(lead / h), round(d / h)
    n_w, n_s = round(width / 2 / h), round(strip / h)
    sink = np.zeros((2 * n_lead + n_d, n_w + n_s))
    sink[n_lead:n_lead + n_d, :n_w] = h * h / rho_c
    front, end = edge_resistances(1 / sheet, 1 / sheet, sink, n_lead)
    return front / 2, end / 2


strip_coarse, strip_fine = strip_case(0.5), strip_case(0.25)
strip_shift = shift_percent(*strip_fine)
strip_mesh = strip_shift - shift_percent(*strip_coarse)
assert strip_shift > 0 and abs(strip_mesh) < 0.5

# --- finite film thickness, solved in the cross-section
thick = 0.1
rho_film = sheet * thick


def section_case(nz, dx):
    dz = thick / nz
    n_lead, n_d = round(0.5 / dx), round(d / dx)
    sink = np.zeros((2 * n_lead + n_d, nz))
    area = width * dx
    sink[n_lead:n_lead + n_d, 0] = area / (rho_c + rho_film * dz / 2)
    return edge_resistances(width * dz / (rho_film * dx),
                            area / (rho_film * dz), sink, n_lead)


section_shift = shift_percent(*section_case(16, 0.0125))
section_mesh = section_shift - shift_percent(*section_case(8, 0.025))
assert abs(section_shift) < 0.5 and abs(section_mesh) < 0.05

# --- error propagation, checked by finite differences
r = R_front / R_end
gain = r / (np.sqrt(r * r - 1) * np.arccosh(r))
eps = 1e-5
numeric = -(transfer_length(r * (1 + eps), 1)
            - transfer_length(r * (1 - eps), 1)) / (2 * eps * LT)
assert abs(numeric - gain) < 1e-6
err_front, err_end, err_d = 0.2, 0.1, 0.1
u_front = LT * gain * err_front / R_front
u_end = LT * gain * err_end / R_end
u_d = LT * err_d / d
u_total = np.sqrt(u_front**2 + u_end**2 + u_d**2)

# --- heavily boron-doped diamond, rough parameters
holes, mass, eps_r, barrier = 5e20, 0.5, 5.7, 1.0
rho_film_cm = rho_film * 1e-4
mobility = 1 / (const.e * holes * rho_film_cm)
N = holes * 1e6
permittivity = eps_r * const.epsilon_0
E00 = const.hbar / 2 * np.sqrt(N / (mass * const.m_e * permittivity))
depletion = np.sqrt(2 * permittivity * barrier / (const.e * N)) * 1e9
assert E00 > kT_V

print(f"Front resistance: {R_front:.1f} ohm")
print(f"End resistance: {R_end:.1f} ohm")
print(f"Contact length d: {d:.1f} um")
print(f"Ratio front/end: {r:.3f}")
print(f"arccosh(ratio) = d/L_T: {np.arccosh(r):.4f}")
print(f"Transfer length L_T: {LT:.4f} um = {LT*1e3:.0f} nm")
print(f"L_T from ladder root search: {LT_ladder:.4f} um")
print(f"L_T from long-contact form: {LT_long:.4f} um")
print(f"Largest relative ladder-formula difference: {worst:.1e}")
print(f"Potential at x = L_T / front value: {v_frac:.4f}")
print(f"Film current at x = L_T / total: {i_frac:.4f}")
print(f"1/e for comparison: {np.exp(-1):.4f}")
print(f"Z = sqrt(Rf^2 - Re^2): {Z:.4f} ohm")
print(f"Contact width: {width:.0f} um")
print(f"Sheet resistance under metal: {sheet:.1f} ohm/sq")
print(f"Specific contact resistance: {rho_c*1e-8:.3e} ohm cm2")
print(f"Film thickness: {thick*1e3:.0f} nm")
print(f"Film resistivity: {rho_film_cm*1e3:.2f} mohm cm")
print(f"Hole density (rough): {holes:.1e} cm^-3")
print(f"Implied hole mobility: {mobility:.2f} cm2/Vs")
print(f"Tunnelling mass (rough): {mass:.1f} electron masses")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Barrier height (rough): {barrier:.1f} eV")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT_V*1e3:.2f} meV")
print(f"Tunnelling energy E00: {E00*1e3:.0f} meV")
print(f"E00/kT: {E00/kT_V:.1f}")
print(f"Depletion width if band bending equals barrier height: {depletion:.2f} nm")
print(f"Uncovered strip on each side: {strip:.1f} um")
print(f"Front resistance with strips: {strip_fine[0]:.3f} ohm")
print(f"End resistance with strips: {strip_fine[1]:.3f} ohm")
print(f"L_T shift from strips: {strip_shift:+.2f} %")
print(f"  change on halving mesh: {strip_mesh:+.3f} % of L_T")
print(f"L_T shift from film thickness: {section_shift:+.4f} %")
print(f"  change on halving mesh: {section_mesh:+.5f} % of L_T")
print(f"Metal sheet resistance: {metal_sheet:.2f} ohm/sq")
print(f"L_T shift from metal resistance: {metal_shift:+.3f} %")
for amps, value in nonlinear.items():
    print(f"L_T shift, sinh interface, {amps*1e3:.1f} mA: {value:+.3f} %")
print(f"Relative L_T error per relative ratio error: {gain:.4f}")
print(f"Assumed error of front resistance: {err_front:.1f} ohm")
print(f"Assumed error of end resistance: {err_end:.1f} ohm")
print(f"Assumed error of contact length: {err_d:.1f} um")
print(f"L_T error from front resistance: {u_front:.3f} um")
print(f"L_T error from end resistance: {u_end:.3f} um")
print(f"L_T error from contact length: {u_d:.3f} um")
print(f"Combined L_T error (independent errors): {u_total:.3f} um")
print("checks complete")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 102, in <module>
    ideal = contact()
            ^^^^^^^^^
  File "check.py", line 96, in contact
    sol = solve_bvp(slopes, edges, np.zeros((3, x.size)), tol=1e-8,
          ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
TypeError: solve_bvp() missing 1 required positional argument: 'y'
```

The author's reading of the failure: The call to the boundary-value solver left out the array of x positions, so Python stopped before the continuous contact was solved. The corrected call passes the x mesh followed by the starting values. Nothing else in the program is changed: the physics, tested quantities, tolerances and parameters are the same as before.

Repair:

```diff
@@ -94,6 +94,6 @@
 
     x = np.linspace(0, d, 101)
-    sol = solve_bvp(slopes, edges, np.zeros((3, x.size)), tol=1e-8,
-                    max_nodes=20000)
+    start = np.zeros((3, x.size))
+    sol = solve_bvp(slopes, edges, x, start, tol=1e-8, max_nodes=20000)
     assert sol.success
     return sol.sol
```

Output now:

```
Front resistance: 10.0 ohm
End resistance: 2.0 ohm
Contact length d: 5.0 um
Ratio front/end: 5.000
arccosh(ratio) = d/L_T: 2.2924
Transfer length L_T: 2.1811 um = 2181 nm
L_T from ladder root search: 2.1811 um
L_T from long-contact form: 2.1715 um
Largest relative ladder-formula difference: 2.9e-05
Potential at x = L_T / front value: 0.3916
Film current at x = L_T / total: 0.3436
1/e for comparison: 0.3679
Z = sqrt(Rf^2 - Re^2): 9.7980 ohm
Contact width: 100 um
Sheet resistance under metal: 449.2 ohm/sq
Specific contact resistance: 2.137e-05 ohm cm2
Film thickness: 100 nm
Film resistivity: 4.49 mohm cm
Hole density (rough): 5.0e+20 cm^-3
Implied hole mobility: 2.78 cm2/Vs
Tunnelling mass (rough): 0.5 electron masses
Relative permittivity (rough): 5.7
Barrier height (rough): 1.0 eV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Tunnelling energy E00: 246 meV
E00/kT: 9.5
Depletion width if band bending equals barrier height: 1.12 nm
Uncovered strip on each side: 1.0 um
Front resistance with strips: 9.960 ohm
End resistance with strips: 2.059 ohm
L_T shift from strips: +1.50 %
  change on halving mesh: -0.168 % of L_T
L_T shift from film thickness: +0.0351 %
  change on halving mesh: -0.00063 % of L_T
Metal sheet resistance: 0.10 ohm/sq
L_T shift from metal resistance: +0.022 %
L_T shift, sinh interface, 0.1 mA: -0.002 %
L_T shift, sinh interface, 1.0 mA: -0.168 %
Relative L_T error per relative ratio error: 0.4452
Assumed error of front resistance: 0.2 ohm
Assumed error of end resistance: 0.1 ohm
Assumed error of contact length: 0.1 um
L_T error from front resistance: 0.019 um
L_T error from end resistance: 0.049 um
L_T error from contact length: 0.044 um
Combined L_T error (independent errors): 0.068 um
checks complete
```
